# Mixing 4:3 and 5:4 domains to cancel misfit in TiN/Si: a program that tests the result

```python
"""
Domain matching of a cube-on-cube film (TiN) on a substrate (Si).
Result under test: the number fraction x of 4:3 domains (rest 5:4) that makes
the length-weighted mean residual misfit vanish is
    x = (4 a_s - 5 a_f) / (a_s - a_f),
with a_f, a_s the film and substrate lattice constants. An m:n domain has
m film periods on n substrate periods; misfit = (m a_f - n a_s)/(n a_s).
The independent road is a direct count of domains in two rigid lattices.
Elastic and thermal constants are rough typical values.
"""
import numpy as np
from scipy.optimize import minimize_scalar

a_f, a_s = 0.424, 0.543                      # nm


def number_fraction(film, substrate):
    return (4 * substrate - 5 * film) / (substrate - film)


def net_misfit(n43, n54, film=a_f, substrate=a_s):
    """Total film length over total substrate length, minus one."""
    return ((4 * n43 + 5 * n54) * film
            / ((3 * n43 + 4 * n54) * substrate) - 1)


gap43, gap54 = 4 * a_f - 3 * a_s, 5 * a_f - 4 * a_s
mis43, mis54 = gap43 / (3 * a_s), gap54 / (4 * a_s)
x = number_fraction(a_f, a_s)
w = 3 * x / (4 - x)                          # fraction by substrate length
assert gap43 > 0 > gap54 and 0 < x < 1
assert abs(w * mis43 + (1 - w) * mis54) < 1e-13

# Direct count: nearest film site for every substrate site.
# A shift of 0.00025 nm removes the ties between two equally near sites.
substrate_sites = np.arange(860) * a_s + 0.00025
film_sites = np.arange(1120) * a_f
nearest = np.argmin(abs(substrate_sites[:, None] - film_sites[None, :]), axis=1)
advance = np.diff(nearest)
assert set(advance.tolist()) == {1, 2}
extra = np.where(advance == 2)[0]            # places with an extra film period

# The lattices repeat after 424 substrate and 543 film periods.
n_domains = int(np.sum(advance[:424] == 2))
n_sub = np.diff(extra[:n_domains + 1])
n_film = np.diff(nearest[extra[:n_domains + 1]])
kinds = set(zip(n_film.tolist(), n_sub.tolist()))
assert kinds == {(4, 3), (5, 4)}
count43, count54 = int(np.sum(n_sub == 3)), int(np.sum(n_sub == 4))
assert abs(count43 / n_domains - x) < 1e-12
assert n_sub.sum() == 424 and n_film.sum() == 543
coincidence = n_sub.sum() * a_s
counted_length = coincidence / n_domains
moire = a_f * a_s / (a_s - a_f)
assert abs(counted_length - moire) < 1e-11
assert abs(n_sub.mean() - (4 - x)) < 1e-11

# Averages over the counted domains with different weights
gaps = n_film * a_f - n_sub * a_s
mean_by_substrate = np.average(gaps / (n_sub * a_s), weights=n_sub * a_s)
fit_strain = -gaps / (n_film * a_f)          # film strain needed to fit
mean_by_film = np.average(fit_strain, weights=n_film * a_f)
mean_unweighted = np.mean(gaps / (n_sub * a_s))
assert abs(mean_by_substrate) < 1e-12 and abs(mean_by_film) < 1e-12
assert abs(mean_unweighted) > 1e-3
wrong_misfit = net_misfit(w, 1 - w)
assert abs(wrong_misfit) > 1e-3

# Accumulated offset: even mixing against separated blocks
offset = np.concatenate(([0.0], np.cumsum(gaps)))
even_range = np.ptp(offset)
blocked = np.concatenate(([0.0], np.cumsum(np.sort(gaps)[::-1])))
block_range = np.ptp(blocked)
assert even_range < a_s - a_f < block_range
assert abs(offset[-1]) < 1e-10


def best_mixture(limit):
    choices = [(p, q) for p in range(1, limit) for q in range(1, limit)
               if p + q <= limit]
    return min(choices, key=lambda pq: abs(net_misfit(*pq)))


short8, short16 = best_mixture(8), best_mixture(16)

# Rounding of the lattice constants
corners = [number_fraction(a_f + i * 0.0005, a_s + j * 0.0005)
           for i in (-1, 1) for j in (-1, 1)]

# Relaxation at growth temperature followed by frozen cooling
alpha_f, alpha_s = 9.0e-6, 3.5e-6            # 1/K, rough means
T_growth, T_room = 900.0, 300.0              # K
dT = T_growth - T_room
x_hot = number_fraction(a_f * (1 + alpha_f * dT), a_s * (1 + alpha_s * dT))
frozen_strain = 1 / (1 + net_misfit(x_hot, 1 - x_hot)) - 1
expansion_strain = (1 + alpha_f * dT) / (1 + alpha_s * dT) - 1
assert abs(frozen_strain - expansion_strain) < 1e-12

# Equal biaxial strain: minimize energy over the free normal strain
young, poisson = 450.0, 0.22                 # GPa and 1, rough values
biaxial = young / (1 - poisson)
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))
thickness = 10.0                             # nm
strain43, strain54 = -gap43 / (4 * a_f), -gap54 / (5 * a_f)
energies = []
for e in (strain43, strain54):
    def density(ez, e=e):
        return 0.5 * lame * (2 * e + ez)**2 + shear * (2 * e**2 + ez**2)
    relaxed = minimize_scalar(density).fun
    assert abs(relaxed / (biaxial * e**2) - 1) < 1e-7
    energies.append(relaxed * thickness)     # GPa nm = J/m^2
frozen_stress = biaxial * frozen_strain

print(f"film lattice constant a_f = {a_f:.3f} nm")
print(f"substrate lattice constant a_s = {a_s:.3f} nm")
print(f"ratio a_f/a_s = {a_f / a_s:.4f}")
print(f"4:3 film length = {4*a_f:.3f} nm, substrate = {3*a_s:.3f} nm")
print(f"5:4 film length = {5*a_f:.3f} nm, substrate = {4*a_s:.3f} nm")
print(f"gap of 4:3 domain = {gap43:+.3f} nm")
print(f"gap of 5:4 domain = {gap54:+.3f} nm")
print(f"residual misfit of 4:3 = {100*mis43:+.3f} %")
print(f"residual misfit of 5:4 = {100*mis54:+.3f} %")
print(f"number fraction of 4:3, x = {x:.4f}")
print(f"number fraction of 5:4 = {1-x:.4f}")
print(f"length fraction of 4:3, w = {w:.4f}")
print(f"length fraction of 5:4 = {1-w:.4f}")
print(f"counted 4:3 domains = {count43}, 5:4 domains = {count54}")
print(f"all domains in one coincidence period = {n_domains}")
print(f"film periods = {n_film.sum()}, substrate periods = {n_sub.sum()}")
print(f"coincidence period = {coincidence:.3f} nm")
print(f"mean substrate periods per domain = {n_sub.mean():.4f}")
print(f"moire length along [100] = {moire:.4f} nm")
print(f"moire length along [110] rows = {moire/np.sqrt(2):.4f} nm")
print(f"unweighted mean of domain misfits = {100*mean_unweighted:+.3f} %")
print(f"net misfit if w is used as x = {100*wrong_misfit:+.3f} %")
for limit, pair in ((8, short8), (16, short16)):
    print(f"best mixture up to {limit} domains (4:3, 5:4) = {pair}")
    print(f"  its net misfit = {100*net_misfit(*pair):+.4f} %")
print(f"offset range, evenly mixed = {even_range:.3f} nm")
print(f"bound a_s - a_f = {a_s-a_f:.3f} nm")
print(f"offset range, separated blocks = {block_range:.3f} nm")
print(f"x range for rounding +-0.0005 nm = {min(corners):.3f} to "
      f"{max(corners):.3f}")
print(f"rough expansion, film = {alpha_f*1e6:.1f}e-6 1/K")
print(f"rough expansion, substrate = {alpha_s*1e6:.1f}e-6 1/K")
print(f"growth temperature = {T_growth:.0f} K, room = {T_room:.0f} K")
print(f"x for zero misfit at growth temperature = {x_hot:.3f}")
print(f"frozen film strain at room temperature = {100*frozen_strain:+.3f} %")
print(f"rough Young modulus = {young:.0f} GPa, Poisson ratio = {poisson:.2f}")
print(f"biaxial modulus = {biaxial:.0f} GPa")
print(f"frozen film stress = {frozen_stress:+.2f} GPa")
print(f"film strain if all domains are 4:3 = {100*strain43:+.3f} %")
print(f"film strain if all domains are 5:4 = {100*strain54:+.3f} %")
print(f"film thickness for energy estimate = {thickness:.0f} nm")
print(f"elastic energy, all 4:3 = {energies[0]:.2f} J/m^2")
print(f"elastic energy, all 5:4 = {energies[1]:.2f} J/m^2")
print("all assertions hold")
```

Running it gives:

```
film lattice constant a_f = 0.424 nm
substrate lattice constant a_s = 0.543 nm
ratio a_f/a_s = 0.7808
4:3 film length = 1.696 nm, substrate = 1.629 nm
5:4 film length = 2.120 nm, substrate = 2.172 nm
gap of 4:3 domain = +0.067 nm
gap of 5:4 domain = -0.052 nm
residual misfit of 4:3 = +4.113 %
residual misfit of 5:4 = -2.394 %
number fraction of 4:3, x = 0.4370
number fraction of 5:4 = 0.5630
length fraction of 4:3, w = 0.3679
length fraction of 5:4 = 0.6321
counted 4:3 domains = 52, 5:4 domains = 67
all domains in one coincidence period = 119
film periods = 543, substrate periods = 424
coincidence period = 230.232 nm
mean substrate periods per domain = 3.5630
moire length along [100] = 1.9347 nm
moire length along [110] rows = 1.3681 nm
unweighted mean of domain misfits = +0.449 %
net misfit if w is used as x = -0.417 %
best mixture up to 8 domains (4:3, 5:4) = (3, 4)
  its net misfit = -0.0516 %
best mixture up to 16 domains (4:3, 5:4) = (7, 9)
  its net misfit = +0.0032 %
offset range, evenly mixed = 0.118 nm
bound a_s - a_f = 0.119 nm
offset range, separated blocks = 3.484 nm
x range for rounding +-0.0005 nm = 0.403 to 0.471
rough expansion, film = 9.0e-6 1/K
rough expansion, substrate = 3.5e-6 1/K
growth temperature = 900 K, room = 300 K
x for zero misfit at growth temperature = 0.383
frozen film strain at room temperature = +0.329 %
rough Young modulus = 450 GPa, Poisson ratio = 0.22
biaxial modulus = 577 GPa
frozen film stress = +1.90 GPa
film strain if all domains are 4:3 = -3.950 %
film strain if all domains are 5:4 = +2.453 %
film thickness for energy estimate = 10 nm
elastic energy, all 4:3 = 9.00 J/m^2
elastic energy, all 5:4 = 3.47 J/m^2
all assertions hold
```
